# Lifetime of a flat pinned residual droplet

A residual solvent droplet sits on a flat photomask and evaporates with its contact line held in place. The five problems below lead from its shape to its lifetime

$$t_f=\frac{\pi\rho R^2\theta_0}{16\,D\,(c_\text{sat}-c_\infty)} .$$

**Symbols.** $R$ is the contact radius, $\theta$ the contact angle in radians measured through the liquid, $\theta_0$ its initial value, and $\rho$ the liquid density. $D$ is the diffusion coefficient of the vapour in the gas. The vapour concentration $c$ is a mass per volume; it equals $c_\text{sat}$ at the liquid surface and $c_\infty$ far away. We write $\Delta c=c_\text{sat}-c_\infty>0$.

**Premises.**

- The contact line is a circle of fixed radius $R$.
- The pressure in the liquid is uniform, so surface tension makes the droplet a spherical cap.
- Liquid, glass and gas share one constant temperature, so $c_\text{sat}$ is constant.
- The gas is at rest and fills the half-space above the mask. Vapour moves by diffusion, with mass flux $-D\nabla c$.
- The vapour field is quasi-steady: $\nabla^2c=0$ at each moment.
- The glass takes up no vapour.
- The angle is small, and each quantity is kept to leading order in $\theta$.

## Problem 1: How much liquid is there?

Find the volume of a spherical cap with contact radius $R$ and contact angle $\theta$, and its leading term at small $\theta$.

**Solution.** The sphere has radius $S=R/\sin\theta$, and the cap reaches from height $S\cos\theta$ to $S$ above the sphere's centre. Its own height is

$$h=S(1-\cos\theta)=R\tan\frac{\theta}{2}.$$

Adding up circular slices gives

$$V=\int_{S\cos\theta}^{S}\pi\,(S^2-y^2)\,dy=\frac{\pi h}{6}\,(3R^2+h^2)
=\frac{\pi R^3}{6}\tan\frac{\theta}{2}\left(3+\tan^2\frac{\theta}{2}\right).$$

With $\tan(\theta/2)=\theta/2+\theta^3/24+\dots$ this becomes

$$V=\frac{\pi R^3\theta}{4}\left(1+\frac{\theta^2}{6}+\dots\right).$$

The leading term is $V=\pi R^3\theta/4$. At fixed $R$, the volume is then proportional to the angle.

## Problem 2: What does the vapour field look like?

To leading order in $\theta$, the liquid surface can be replaced by the disk $r<R$ in the plane $z=0$. Find the steady vapour field above it.

**Solution.** Let $\Phi=(c-c_\infty)/\Delta c$. The conditions are:

- $\nabla^2\Phi=0$ for $z>0$;
- $\Phi=1$ on the disk;
- $\partial\Phi/\partial z=0$ on the dry glass, $r>R$;
- $\Phi\to0$ far away.

Coordinates that fit both parts of the plane are $u\ge0$ and $0\le v\le1$, with

$$r=R\sqrt{(1+u^2)(1-v^2)},\qquad z=R\,u\,v .$$

The disk is $u=0$, and the dry glass is $v=0$. The coordinates are orthogonal, because

$$\frac{\partial r}{\partial u}\frac{\partial r}{\partial v}+\frac{\partial z}{\partial u}\frac{\partial z}{\partial v}=-R^2uv+R^2uv=0 .$$

Their scale factors are

$$h_u=R\sqrt{\frac{u^2+v^2}{1+u^2}},\qquad h_v=R\sqrt{\frac{u^2+v^2}{1-v^2}},\qquad h_\varphi=r .$$

Try a field that depends on $u$ alone. It has no gradient along $v$, so the condition on the dry glass is met. Since $h_vh_\varphi/h_u=R(1+u^2)$, Laplace's equation reduces to

$$\frac{d}{du}\left[(1+u^2)\frac{d\Phi}{du}\right]=0 .$$

Integrating twice, with $\Phi(0)=1$ and $\Phi(\infty)=0$, gives

$$\Phi=1-\frac{2}{\pi}\arctan u .$$

This is the solution among fields that are bounded at the contact line and fall off at least as fast as the inverse distance. The difference $w$ of two such solutions has $w\,\partial w/\partial n=0$ on the whole plane. Green's identity then gives $\int|\nabla w|^2dV=0$, so $w$ is constant, and its value far away makes it zero.

## Problem 3: How fast does the droplet lose mass?

Find the local evaporation flux $j(r)$ and the total rate. Check the total by a second route.

**Solution.** On the disk, $u=0$ and $h_u=Rv$, so a small step normal to the surface is $dz=Rv\,du$. The slope there is $d\Phi/du=-2/\pi$. Hence

$$j=-D\,\frac{\partial c}{\partial z}=\frac{2D\Delta c}{\pi R v}
=\frac{2D\,\Delta c}{\pi\sqrt{R^2-r^2}},$$

where $v=\sqrt{1-r^2/R^2}$ on the disk. The flux diverges at the contact line, but its integral is finite:

$$-\frac{dM}{dt}=\int_0^R 2\pi r\,j\,dr=4D\Delta c\int_0^R\frac{r\,dr}{\sqrt{R^2-r^2}}=4DR\,\Delta c .$$

*Second route.* At a large distance $s$ from the droplet, $u\to s/R$ and $\Phi\to 2R/(\pi s)$. The flow through a hemisphere of radius $s$ is

$$2\pi s^2\cdot D\Delta c\,\frac{2R}{\pi s^2}=4DR\,\Delta c .$$

The glass takes up no vapour and the field is steady, so this flow must equal the loss from the disk, and it does.

The rate is proportional to the radius $R$, not to the wetted area, and it does not contain $\theta$.

## Problem 4: When is the droplet gone?

Combine the volume and the rate to find $\theta(t)$ and the lifetime.

**Solution.** The liquid mass is $M=\rho V=\pi\rho R^3\theta/4$. With $R$ fixed by pinning, the mass balance reads

$$\frac{\pi\rho R^3}{4}\frac{d\theta}{dt}=-4DR\,\Delta c
\quad\Longrightarrow\quad
\frac{d\theta}{dt}=-\frac{16D\,\Delta c}{\pi\rho R^2}.$$

The right side is constant, so the angle falls linearly:

$$\theta(t)=\theta_0\left(1-\frac{t}{t_f}\right),\qquad
t_f=\frac{\pi\rho R^2\theta_0}{16\,D\,(c_\text{sat}-c_\infty)} .$$

The angle stays below $\theta_0$ throughout, so a droplet that starts flat remains flat. At a given $\theta_0$, doubling the radius makes the lifetime four times as long: the mass grows as $R^3$ and the rate as $R$.

## Problem 5: An ethanol droplet on a glass photomask

An ethanol droplet of contact radius 200 µm is left on a glass photomask. Treat it as a model droplet with these assumed parameters:

| Assumed parameter | Value |
|---|---|
| initial angle $\theta_0$ | 0.1 rad |
| liquid density $\rho$ | 800 kg/m³ |
| vapour diffusion coefficient $D$ | 1.2 × 10⁻⁵ m²/s |
| $c_\text{sat}$ | 0.12 kg/m³ |
| $c_\infty$ | 0.02 kg/m³ |

Find the initial mass, the evaporation rate and the lifetime. Then compare the lifetime with the time scale of vapour diffusion.

**Solution.**

1. *Mass.* From Problem 1, $M_0=\pi\rho R^3\theta_0/4$ = 5.03 × 10⁻¹⁰ kg. The next term of the volume series would raise this by 0.17 %.

2. *Rate.* The concentration difference is $\Delta c$ = 0.100 kg/m³. From Problem 3, $4DR\,\Delta c$ = 9.60 × 10⁻¹⁰ kg/s.

3. *Lifetime.* Dividing the mass by the rate, or using the formula of Problem 4 directly, gives

   **$t_f$ = 0.524 s.**

4. *Time scales.* In the diffusion equation $\partial c/\partial t=D\nabla^2c$, measuring lengths in $R$ makes $R^2/D$ the unit of time. Here $R^2/D$ = 0.00333 s. The ratio of the two times is

   $$\frac{t_f}{R^2/D}=\frac{\pi\rho\,\theta_0}{16\,\Delta c},$$

   which equals 157. The droplet therefore changes slowly on the time scale of diffusion over its own radius, as the quasi-steady premise requires.

These values belong to the model droplet, since they rest on the assumed parameters. For another initial angle, the lifetime scales in proportion to $\theta_0$ as long as the angle is small.